# Total precursor exposure for coating a deep pore as it narrows

**Question**

I am coating blind cylindrical pores by atomic layer deposition (ALD). The pores narrow from diameter $d_0$ to $d$ over many cycles. I have read that a diffusion-limited pulse needs an exposure (pressure times time) proportional to $1/d^2$. I am asked to show that the total over all cycles is proportional to $1/d-1/d_0$. Where does one power of $d$ go, what is the prefactor, and is the result exact? I would also like to see numbers for a realistic pore.

**Answer**

One power goes because the number of cycles spent in a diameter interval is proportional to the width of that interval. Summing $1/d^2$ over small equal steps from $d_0$ down to $d$ gives approximately $1/d-1/d_0$, divided by the step. The proportionality is not exact for discrete cycles, but its error can be bounded.

**Assumptions**

The pore has depth $L\gg d$. Molecules collide with the wall, not with each other, and leave it diffusely. Each wall site takes up a precursor molecule irreversibly, up to $S$ molecules per unit area. A cycle then adds thickness $g$, so the diameter falls by $2g$. Temperature, $S$ and $g$ are constant. Film on the outer surface and film on the floor raise both ends of the pore equally, so the overall depth $L$ does not change. I neglect the rounding of the mouth edge by the film, which would lower the total by roughly 1 % in the example below. I count the precursor pulses, not those of the second reactant.

**1. Diffusion in the pore**

Let $\alpha$ be the angle between a flight and the pore axis, and $\phi$ its azimuth about the axis, measured from the inward wall normal. The cosine of the angle to the normal is $\sin\alpha\cos\phi$, so diffuse emission has the probability

$$\frac1\pi\sin^2\!\alpha\,\cos\phi\;d\alpha\,d\phi,\qquad 0<\alpha<\pi,\quad |\phi|<\pi/2 .$$

Seen along the axis, the flight is a chord of length $d\cos\phi$. This equals $\ell\sin\alpha$, where $\ell$ is the flight length. Hence $\ell=d\cos\phi/\sin\alpha$, and the axial displacement is $z=d\cos\phi\cot\alpha$. The averages are

$$\langle\ell\rangle=\frac d\pi\int\cos^2\!\phi\,d\phi\int\sin\alpha\,d\alpha=\frac d\pi\cdot\frac\pi2\cdot2=d,$$

$$\langle z^2\rangle=\frac{d^2}\pi\int\cos^3\!\phi\,d\phi\int\cos^2\!\alpha\,d\alpha=\frac{d^2}\pi\cdot\frac43\cdot\frac\pi2=\frac{2d^2}3 .$$

Molecules leaving the wall have speeds weighted by $v f(v)$, where $f$ is the Maxwell speed distribution. Therefore $\langle1/v\rangle=\int f\,dv/\int vf\,dv=1/\bar v$, and the mean flight time is $d/\bar v$. Successive displacements are independent with zero mean, so

$$D=\frac{\langle z^2\rangle}{2\langle\tau\rangle}=\frac{2d^2/3}{2d/\bar v}=\frac{\bar v d}{3}.$$

**2. Exposure for one cycle**

In the diffusion limit the wall is saturated down to a front at depth $x$ and bare below it. The gas density falls linearly from $n_0$ at the mouth to nearly zero at the front. The arriving molecules advance the front:

$$\pi d\,S\,\frac{dx}{dt}=\frac{\pi d^2}{4}\,\frac{Dn_0}{x}
\quad\Rightarrow\quad
x\,dx=\frac{\bar v d^2}{12S}\,n_0\,dt .$$

Integrating from $0$ to $L$ gives $n_0t=6SL^2/(\bar vd^2)$. To obtain the exposure, multiply by $kT$ and use $\bar v=\sqrt{8kT/\pi m}$, with $m$ the molecular mass:

$$\frac{kT}{\bar v}=\sqrt{\frac{\pi mkT}{8}}=\frac{\sqrt{2\pi mkT}}4 .$$

Thus

$$E(d)=\frac32\,S\sqrt{2\pi mkT}\,\frac{L^2}{d^2}.$$

**3. The sum over cycles**

Cycle $n$ starts at $d_n=d_0-2gn$, with $n=0,\dots,N-1$, and the final diameter is $d=d_N$. Because $d_n-d_{n+1}=2g$,

$$\frac1{d_nd_{n+1}}=\frac1{2g}\left(\frac1{d_{n+1}}-\frac1{d_n}\right).$$

The diameters decrease, so $1/(d_{n-1}d_n)<1/d_n^2<1/(d_nd_{n+1})$, with $d_{-1}=d_0+2g$. Both outer sums telescope:

$$\frac1{2g}\left(\frac1{d_{N-1}}-\frac1{d_0+2g}\right)<\sum_{n=0}^{N-1}\frac1{d_n^2}<\frac1{2g}\left(\frac1d-\frac1{d_0}\right).$$

The gap between the upper bound and the sum has terms

$$\frac1{d_nd_{n+1}}-\frac1{d_n^2}=\frac{2g}{d_n^2d_{n+1}} .$$

For small $g$ their sum tends to $\int_d^{d_0}d'^{-3}\,dd'=\tfrac12(1/d^2-1/d_0^2)$. Divided by the upper bound, this is a relative deficit of $g(1/d+1/d_0)$. It is small when $g\ll d$. Therefore, to leading order,

$$\boxed{E_{\rm total}\simeq\frac34\,\frac Sg\,\sqrt{2\pi mkT}\;L^2\left(\frac1d-\frac1{d_0}\right)}$$

If each adsorbed molecule leaves one formula unit of film, and the film contains $N_f$ units per volume, then $S\simeq gN_f$ for $g\ll d$. (On the concave wall the film volume per area is smaller than $g$ by the fraction $g/d$, which lowers the total by only 0.15 % in the example below.) The ratio $S/g\simeq N_f$ does not contain the growth per cycle: thinner layers need more pulses, but each pulse supplies fewer molecules.

**4. Two limits**

Since $N=(d_0-d)/2g$, the result can also be written

$$E_{\rm total}\simeq N\cdot\frac32S\sqrt{2\pi mkT}\,\frac{L^2}{d\,d_0}.$$

The average pulse is the one needed at the geometric-mean diameter $\sqrt{dd_0}$. For slight narrowing this reduces to $N$ equal pulses. For $d\ll d_0$ the total approaches a $1/d$ law and hardly depends on $d_0$. The formula cannot be followed to closure, because it fails once $d$ is no longer large compared with $g$ and with the molecule.

If every pulse is instead given the exposure needed at the final diameter, the cost is $N E(d)$. With $L$, $S$ and $T$ unchanged, its ratio to the adapted total is $(1/d^2)/(1/dd_0)=d_0/d$.

**5. Example: TiO$_2$ from TiCl$_4$**

I take rough typical process values: $T=473$ K, growth 0.05 nm per cycle and film density 3.8 g/cm³. The pore is 5000 nm deep and narrows from 100 to 20 nm, so $L/d$ rises from 50 to 250 in $N=80/0.1=800$ cycles.

The density gives $N_f=28.65$ nm$^{-3}$, hence $S=0.05\times28.65=1.433$ nm$^{-2}$. With $\sqrt{2\pi mkT}=1.137\times10^{-22}$ kg m/s, the first pulse needs

$$1.5\,(1.433\times10^{18})(1.137\times10^{-22})(50)^2\ \text{Pa s}=0.0046\ \text{Torr s}.$$

The last needs 0.113 Torr s. For the total, $1/d-1/d_0=0.05-0.01=0.04$ nm$^{-1}$, and

$$E_{\rm total}=0.75\,(2.865\times10^{28})(1.137\times10^{-22})(5\times10^{-6})^2(4\times10^7)\ \text{Pa s}.$$

This is 2443 Pa s, or 18.3 Torr s. Adding the 800 pulses one by one gives 0.30 % less than the formula, in agreement with $g(1/d+1/d_0)=0.05\times0.06=0.003$.

At a precursor pressure of 0.1 Torr, the pulse time grows from 0.05 to 1.1 s and totals 183 s. Using the final dose throughout would take five times as long. Half of the total exposure is still to come when $1/d=0.03$ nm$^{-1}$, that is, at 33 nm, with only about 133 of the 800 cycles left.

**6. When is the pulse diffusion-limited?**

Let a molecule stick to a bare site with probability $s$ per collision. On a bare wall, diffusion balances uptake:

$$\frac{\pi d^2}4D\,n''=\pi d\,\frac{s\bar vn}{4}\quad\Rightarrow\quad n''=\frac{3s}{d^2}\,n .$$

The density decays over $d/\sqrt{3s}$, which must be much less than $L$. For a rough $s=0.01$ this is $5.8d$: 12 % of the depth at the start and 2 % at the end.

The mouth also resists the flow. As an estimate, treat it as a thin aperture, which passes a flux $\bar v/4$ per unit density difference. Adding its resistance $4/\bar v$ to $x/D$ in the front balance gives

$$n_0t=\frac{4S}{d}\left(\frac{3L^2}{2\bar vd}+\frac{4L}{\bar v}\right)=\frac{6SL^2}{\bar vd^2}\left(1+\frac{8d}{3L}\right).$$

The extra term goes as $1/d$ per cycle, so its sum is logarithmic. Relative to the main total it is

$$\frac{8}{3L}\,\frac{\ln(d_0/d)}{1/d-1/d_0}=\frac{8}{15000}\cdot\frac{1.61}{0.04}\approx2\,\% .$$

A separate calculation followed ballistic exchange between wall rings, floor and mouth, without using $D$. For $s=0.01$ and 95 % coverage of the floor, its total exceeds the formula by 2.8 %. The rings were $h=d/6$ wide. Smearing emission and arrival over a ring adds $h^2/6$ to $\langle z^2\rangle$, which makes the dose about 0.7 % too low, so the corrected excess is near 3.5 %.

For $s=1$ and $L/d=250$, the same calculation gives 0.9935 of the diffusion dose. Correcting for ring width brings this to about 1.00, whereas the mouth term alone predicts $1+8/750=1.011$. The shortfall comes from judging completion by the floor. The floor faces up the pore and is hit directly by long axial flights, so for $s=1$ it reaches 95 % while the last three to four diameters of wall are still below that, the lowest part at about a quarter. Requiring 95 % everywhere raises the ratio to about 1.015, slightly above the estimate. For $s=0.01$ the two criteria nearly coincide.

**7. Comparison with a real process**

The chosen temperature, growth rate and pressure are of the usual order for this chemistry, but the sticking probability is uncertain. This matters: at 95 % floor coverage, the ballistic excess over the formula grows to about 7 % for $s=0.003$ and 17 % for $s=0.001$. Another neglected effect is the width of the molecule. If its centre moves in a channel of diameter $d-\sigma$, the dose rises by $[d/(d-\sigma)]^3$; a rough $\sigma=0.6$ nm adds 5.6 % to the total. Gas collisions are unimportant here, since the mean free path at 1 Torr is tens of micrometres, far more than the pore diameter. Real pores are also not perfectly cylindrical, and the result is sensitive to the final width: ending at 18 instead of 20 nm raises the total by 14 %. Readsorbed HCl, which can block sites, and a growth rate that varies with exposure are not included, and I have no estimate of their effect. The 18 Torr s is therefore a guide to the dose at the pore mouth, not a complete process recipe.

## Numbers as computed

```
Mean flight length / d: 1.0000
Mean squared axial flight / d^2: 0.6663
Diffusivity / (d * mean speed): 0.3332
Time-stepped floor coverage (target 0.95): 0.95000
Temperature: 473 K
Pore depth: 5000 nm
Initial and final diameter: 100, 20 nm
Initial and final L/d: 50, 250
Growth per cycle: 0.050 nm
Film density: 3.80 g/cm^3
TiCl4 molecular mass: 189.67 u
TiO2 units in film: 28.65 per nm^3
Saturation uptake S: 1.433 per nm^2
sqrt(2 pi m k T): 1.1368e-22 kg m/s
Number of cycles: 800
First-cycle exposure: 0.00458 Torr s
Last-cycle exposure: 0.11339 Torr s
Total, closed formula: 18.324 Torr s
Total, closed formula: 2443.0 Pa s
Total, explicit cycle sum: 18.269 Torr s
Telescoping lower bound: 18.215 Torr s
Deficit of sum below formula: 0.299 %
Deficit from g(1/d + 1/d0): 0.300 %
Total with growth and uptake halved: 18.296 Torr s
Fixed final dose / adapted total: 5.000
Precursor pressure in pulse: 0.10 Torr
First pulse time: 0.0458 s
Last pulse time: 1.1339 s
Total pulse time, formula: 183.2 s
Ballistic/diffusion dose, s=1.00, L/d=50: 1.0413
Ballistic/diffusion dose, s=1.00, L/d=80: 1.0202
Ballistic/diffusion dose, s=1.00, L/d=130: 1.0058
Ballistic/diffusion dose, s=1.00, L/d=250: 0.9935
Ballistic/diffusion dose, s=0.01, L/d=50: 1.1229
Ballistic/diffusion dose, s=0.01, L/d=80: 1.0572
Ballistic/diffusion dose, s=0.01, L/d=130: 1.0263
Ballistic/diffusion dose, s=0.01, L/d=250: 1.0083
Mesh-halving shift, s=0.01, L/d=130: 0.517 %
Ballistic total excess, s=1, to 50 nm: 2.25 %
Ballistic total excess, s=1, to 20 nm: 0.35 %
Ballistic total excess, s=0.01, to 20 nm: 2.81 %
Bare-wall decay length, ballistic, s=0.01: 5.772 d
Bare-wall decay length, 1/sqrt(3s): 5.774 d
Molecular diameter, rough: 0.60 nm
Excess from molecular size: 5.62 %
Film curvature effect g/d at end: 0.250 %
Stored gas / wall uptake at start: 3.56e-05
Total gas pressure: 1.0 Torr
Gas mean free path, rough: 30625 nm
```
